# Energy of a point defect in a crystal under equal-biaxial tension

**Data and conventions.** A crystal contains one neutral point defect in a reference volume $V$. Tensile stress is positive. The algebra is in atomic units; numbers use eV and angstrom, with stress in GPa and

$$1\ \mathrm{GPa}=0.0062415\ \mathrm{eV/\mathring{A}^3}.$$

A colon denotes contraction, $A:B=\sum_{ij}A_{ij}B_{ij}$. $C$ is the stiffness tensor and $S=C^{-1}$ the compliance tensor. For small strain $\varepsilon$ the perfect crystal and the crystal with the defect have the energies

$$E_p=E_{p0}+\tfrac V2\,\varepsilon:C:\varepsilon,\qquad E_d=E_{d0}+\tfrac V2\,\varepsilon:C:\varepsilon-P:\varepsilon .$$

The atoms are relaxed at each strain. The elastic dipole $P$ measures how strongly the defect pushes the crystal outward. This model is linear elasticity, with a defect that leaves $C$ unchanged.

## Part (a)

**Question.** The crystal is under a fixed uniform stress $\sigma$. Define the relaxation tensor $\Omega$ as $V$ times the strain that the defect causes at zero stress. Find how the energy cost of the defect depends on $\sigma$.

**Answer.** A fixed stress does work $V\sigma:\varepsilon$ on the crystal, so the potential energy of the loading device falls by that amount. The quantity to minimize is the enthalpy

$$H_d=E_{d0}+\tfrac V2\,\varepsilon:C:\varepsilon-(P+V\sigma):\varepsilon .$$

Setting its strain derivative to zero gives

$$VC:\varepsilon=P+V\sigma\quad\Rightarrow\quad \varepsilon=S:\tau,\qquad \tau=\sigma+P/V .$$

At $\sigma=0$ this strain is $S:P/V$, hence $\Omega=S:P$. Inserting the minimum, and using $C:S:\tau=\tau$,

$$H_d=E_{d0}+\tfrac V2\,\tau:S:\tau-V\,\tau:S:\tau=E_{d0}-\tfrac V2\,\tau:S:\tau .$$

The perfect crystal is the case $P=0$, so $H_p=E_{p0}-\tfrac V2\,\sigma:S:\sigma$. Expand $\tau:S:\tau$. The two cross terms are equal because $S$ is symmetric, and the difference becomes

$$H_d-H_p=E_{d0}-E_{p0}-\frac{P:S:P}{2V}-\sigma:S:P .$$

The first three terms do not depend on stress. The change caused by the load is therefore

$$\boxed{\Delta H=-\sigma:\Omega=-\sum_{ij}\sigma_{ij}\Omega_{ij}}$$

Under tension, a defect that lengthens the crystal along the pull moves the load in the direction in which it pulls, and its cost falls. Under compression the sign reverses.

## Part (b)

**Question.** The defect is isotropic and has relaxation volume $\Delta V=20\ \mathrm{\mathring{A}^3}$. Find $\Delta H$ for $\sigma_{xx}=\sigma_{yy}=1$ GPa, with all other stress components zero.

**Answer.** To first order in strain, the relative volume change is the trace of the strain, so $\Delta V=\Omega_{xx}+\Omega_{yy}+\Omega_{zz}$. Isotropy makes the three components equal and the off-diagonal ones zero: $\Omega_{ij}=(\Delta V/3)\,\delta_{ij}$. Then

$$\Delta H=-\frac{\Delta V}{3}\,(\sigma_{xx}+\sigma_{yy}+\sigma_{zz})=-\tfrac23\,\sigma\,\Delta V .$$

The factor 2/3 arises because the load acts along two of the three directions in which the defect expands. Numerically,

$$\Delta H=-\tfrac23\times0.0062415\times20\ \mathrm{eV}=-0.0832\ \mathrm{eV}=-0.00306\ \text{hartree}.$$

The energy is lowered by about 0.083 eV. Leaving out the factor 2/3 would give $-0.125$ eV, which is the value for hydrostatic tension of 1 GPa.

## Part (c)

**Question.** Let the host be an (001) InSb film with the rough values $C_{11}=67$ GPa and $C_{12}=36$ GPa. Find the strains of the film, and obtain the energy change again from $P$ and the strain. Does it matter that a substrate holds the in-plane strain, and not the stress, fixed?

**Answer.** The top surface is free, so the normal stress vanishes:

$$0=2C_{12}\varepsilon_{xx}+C_{11}\varepsilon_{zz}\quad\Rightarrow\quad\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon_{xx}.$$

The in-plane stress is then

$$\sigma=(C_{11}+C_{12})\varepsilon_{xx}+C_{12}\varepsilon_{zz}=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)\varepsilon_{xx}.$$

The bracket is 64.3 GPa. Thus $\varepsilon_{xx}=1.555\,\%$ and $\varepsilon_{zz}=-1.671\,\%$, and the volume strain is $2\varepsilon_{xx}+\varepsilon_{zz}=1.439\,\%$.

The dipole follows from $P=C:\Omega$. Each diagonal component is

$$P_0=(C_{11}+2C_{12})\frac{\Delta V}{3}=139\times0.0062415\times\frac{20}{3}\ \mathrm{eV}=5.784\ \mathrm{eV}.$$

At a fixed strain, $E_d-E_p=E_{d0}-E_{p0}-P:\varepsilon$. The strain-dependent part is

$$-P:\varepsilon=-5.784\times0.01439\ \mathrm{eV}=-0.0832\ \mathrm{eV}.$$

The agreement is general in this model: with $\varepsilon=S:\sigma$, one has $P:\varepsilon=P:S:\sigma=\Omega:\sigma$. The elastic constants cancel when the stress and $\Omega$ are given. If the strain is given instead, they are needed to obtain $P$ from $\Omega$, but not if $P$ itself is known.

A film on a substrate is a mixed case, with fixed in-plane strain and zero normal stress. Multiply $P$ by a factor $\lambda$ and minimize over whichever strains are free. At the minimum the derivatives with respect to the free strains vanish, so the minimum energy changes with $\lambda$ at the rate $-P:\varepsilon$. To first order in $P$, the strain here is that of the film without the defect. The next term is quadratic in $P$, and for a quadratic energy its coefficient does not depend on the load. The load-dependent part is again $-P:\varepsilon$, so the answer is unchanged.

## Part (d)

**Question.** Keep $\Delta V=20\ \mathrm{\mathring{A}^3}$, but let 40 % of it lie along the film normal. Find $\Delta H$. Must $|\Delta H|$ stay below $\sigma\Delta V$ for every defect with positive $\Delta V$?

**Answer.** The load sees the in-plane components, $\Delta H=-\sigma(\Omega_{xx}+\Omega_{yy})$. These now hold 60 % of the volume:

$$\Delta H=-0.60\times0.0062415\times20\ \mathrm{eV}=-0.0749\ \mathrm{eV},$$

which is 10 % smaller in magnitude than the isotropic value.

The proposed bound holds if all three components are positive, but a component can be negative. Consider a crystal with $C_{11}=2C_{12}$ and a defect that pushes equally along $x$ and $y$, with $P_{xx}=P_{yy}=p$ and $P_{zz}=0$. From $P=C:\Omega$ along $z$,

$$0=2C_{12}\Omega_{xx}+C_{11}\Omega_{zz}\quad\Rightarrow\quad\Omega_{zz}=-\Omega_{xx}.$$

The crystal contracts along $z$ as it is pushed apart in the plane. Here $\Delta V=\Omega_{xx}$, while $\Delta H=-2\sigma\Omega_{xx}$, twice the supposed bound.

## Part (e)

**Question.** A model fcc crystal has nearest-neighbour Morse bonds (depth 0.7 eV, range parameter $1.0\ \mathrm{\mathring{A}^{-1}}$, lattice constant $4.5\ \mathrm{\mathring{A}}$). It represents no particular material. In a periodic cell of 256 atoms, the twelve bonds of one atom have their rest length increased by $0.33234\ \mathrm{\mathring{A}}$, so that the relaxed, stress-free cell grows by $20.000\ \mathrm{\mathring{A}^3}$. Atoms and cell edges are then relaxed under biaxial load, with and without the defect. The load is given as force per unstrained area. The change of the enthalpy difference is as follows.

| Quantity | Value |
|---|---|
| Slope, from loads of ±0.1 GPa | −0.08313 eV/GPa |
| Full change at 1 GPa | −0.08449 eV |
| Remainder beyond $-\sigma:\Omega$ at 0.1 GPa | $-1.287\times10^{-5}$ eV |
| Remainder beyond $-\sigma:\Omega$ at 0.2 GPa | $-5.180\times10^{-5}$ eV |

Do these data support part (b)? Account for the small differences. How could $\Delta V$ be found without relaxing the cell?

**Answer.** Part (b) predicts a slope of $-0.08322$ eV/GPa, and the relaxed cells give a magnitude 0.1 % smaller. The difference comes from equating volume change with the trace of the strain. If each edge grows by a fraction $e$,

$$\frac{\Delta V}{V}=(1+e)^3-1\approx3e(1+e).$$

The trace $3e$ is thus smaller than $\Delta V/V$ by the fraction $e$. With four atoms per cube of edge $4.5\ \mathrm{\mathring{A}}$, $V=64\times4.5^3=5832\ \mathrm{\mathring{A}^3}$ and $e\approx20/(3\times5832)=0.0011$, as required.

Doubling the stress multiplies the remainder by 4.0, so it is quadratic in stress. At 1 GPa it makes the full change 1.6 % larger in magnitude than the linear value. The remainder still depends on cell size: at 0.1 GPa it is $-1.20$, $-1.29$ and $-1.32\times10^{-5}$ eV for 108, 256 and 500 atoms, and the correction at 1 GPa is 1.5, 1.6 and 1.7 %. Its negative sign means that the defect's in-plane expansion grows under tension, because the stress derivative of the minimum enthalpy difference is minus that expansion.

The load direction can be tested too. Uniaxial and hydrostatic loads give slopes of $-0.04156$ and $-0.12469$ eV/GPa. With the biaxial slope they stand in the ratio 1:2:3, as the trace of the stress requires.

To find $\Delta V$ in a cell of fixed shape and size, use the residual stress. At $\varepsilon=0$ it is

$$\sigma^{\rm res}=\frac1V\frac{\partial E_d}{\partial\varepsilon}=-\frac PV .$$

Hence $P=-V\sigma^{\rm res}$ and $\Omega=S:P$. For the same defect the two routes give:

| Atoms | $\Delta V$, relaxed cell (Å³) | $\Delta V$, residual stress (Å³) |
|---|---|---|
| 32 | 19.973 | 20.544 |
| 108 | 19.993 | 20.159 |
| 256 | 20.000 | 20.069 |

The gap falls from 0.57 to 0.07 $\mathrm{\mathring{A}^3}$, nearly in proportion to the inverse of the number of atoms. This is the expected leading behaviour. The strain released by the cell scales as $1/V$, and with it the relative size of the nonlinear terms. The relative change of the cell's stiffness caused by one defect scales in the same way. The residual-stress route omits both corrections. It also returns the trace of $\Omega$, whereas the relaxed cell gives the true volume change, which is a third term of order $1/V$. These terms partly cancel. For 256 atoms the stiffness change near the defect contributes $+0.20$, the anharmonic softening of the host $-0.11$, and the difference between trace and volume $-0.02\ \mathrm{\mathring{A}^3}$.

If the rest length is increased by $0.3\ \mathrm{\mathring{A}}$ for the four in-plane bonds alone, the 108-atom cell gives $\Omega_{xx}=5.19$ and $\Omega_{zz}=-4.95\ \mathrm{\mathring{A}^3}$. A 500-atom cell shifts these values to $5.17$ and $-4.91\ \mathrm{\mathring{A}^3}$. This model has $C_{11}=2C_{12}$ and $P_{zz}$ is only about 5 % of $P_{xx}$, so the result is close to the example in part (d). The relaxed slope is $-0.0647$ eV/GPa, in agreement with $-(\Omega_{xx}+\Omega_{yy})$. The isotropic formula would give $-0.0226$ eV/GPa.

## Part (f)

**Question.** What does the energy in part (b) imply for the equilibrium number of defects at 300 K and at 650 K? Which assumptions are the most delicate in a real InSb film?

**Answer.** If the other contributions to the formation free energy are held fixed, the dilute equilibrium concentration is multiplied by $\exp(-\Delta H/k_BT)$. This factor is 25 at 300 K and 4.4 at 650 K, a rough growth temperature. It applies if defects can form and disappear fast enough to reach equilibrium.

The relaxation volume is a chosen round number, 0.59 of the InSb volume per atom ($34.0\ \mathrm{\mathring{A}^3}$), and is not the computed value of a known defect. A stress of 1 GPa is high for so soft a crystal, since it needs 1.6 % in-plane strain. A coherent film would need a substrate with a lattice constant near $6.58\ \mathrm{\mathring{A}}$. The common ones (Si, GaAs, InAs, GaSb, AlSb) are smaller than InSb and compress it, CdTe is nearly matched, and thermal mismatch on Si gives only about 0.1 % tension. The tensile 1 GPa is thus an illustrative load, and under compression the sign of $\Delta H$ reverses. If dislocations relax part of it, the remaining stress belongs in the formula, and half the stress gives half the energy. The elastic energy stored in one atomic volume,

$$\tfrac12\,(2\sigma\varepsilon_{xx})\times34.0\ \mathrm{\mathring{A}^3}=0.0033\ \mathrm{eV},$$

sets the scale of second-order terms. It is about 4 % of the answer, but the terms can be a few times larger for a defect that strongly softens its surroundings, such as a vacancy.

The electronic assumption is more fragile. Take a rough room-temperature gap of 0.17 eV and a rough pressure coefficient of 0.14 eV/GPa. The mean tension of 2/3 GPa then lowers the gap by 0.093 eV. The shear part of the strain splits the fourfold valence-band top by the term $b\,(J_z^2-\tfrac54)(\varepsilon_{xx}-\varepsilon_{zz})$ in the electron energy. Since $J_z^2$ is $\tfrac94$ or $\tfrac14$, the levels move by $\pm b(\varepsilon_{xx}-\varepsilon_{zz})$. With the rough value $b=-2.0$ eV, the pair with $J_z=\pm\tfrac12$ rises by 0.065 eV. The total reduction, about 0.16 eV, nearly equals the gap. Coupling to the split-off band, neglected here, would add about 0.01 eV. Inputs this rough cannot decide whether a gap survives at 300 K. At 650 K the usual empirical fit puts the unstrained gap near 0.07 eV, smaller than the reduction, so the gap would probably close there. A charged defect exchanges electrons with these bands, so its energy can shift by an amount comparable with the elastic term. The value $-0.083$ eV is therefore restricted to a neutral defect whose level occupation does not change.

The atom reservoir also matters if the defect adds or removes an atom. Exchange with the free top surface costs no first-order work, because the normal stress there is zero. Exchange at a dislocation that lengthens the film along $x$ by one atomic volume involves work $\sigma\times34.0\ \mathrm{\mathring{A}^3}=0.21$ eV, which exceeds the elastic coupling and must be counted separately.

The values computed by the program are in the numerical output below.

## Computed results

```
MAIN RESULT
biaxial tension: 1.0 GPa
relaxation volume: 20.0 angstrom^3
1 GPa as energy density: 0.0062415 eV/angstrom^3
trace of stress: 2.0 GPa
energy change, fixed stress: -0.08322 eV
same in atomic units: -0.003058 hartree
wrong value if factor 2/3 is left out: -0.12483 eV
InSb FILM (rough material inputs)
C11, C12: 67, 36 GPa; lattice: 6.48 angstrom
in-plane strain: 1.555 %
normal strain: -1.671 %
volume strain: 1.439 %
dipole component: 5.7838 eV
energy change from dipole and strain: -0.08322 eV
Boltzmann factor at 300 K: 25.01
Boltzmann factor at 650 K: 4.42
NEGLECTED EFFECTS, InSb numbers
volume per atom: 34.01 angstrom^3
strain energy in one atomic volume: 0.00330 eV
uneven defect, normal share 0.40: -0.07490 eV
rough gap: 0.17 eV
rough gap pressure coefficient: 0.14 eV/GPa
rough shear deformation potential: -2.0 eV
gap drop from mean stress: 0.093 eV
further rise of valence top by shear: 0.065 eV
MORSE SUPERCELL (round model parameters)
fcc lattice constant: 4.5 angstrom
well depth: 0.7 eV; range: 1.0 1/angstrom
model C11: 99.7 GPa
model C12: 49.8 GPa
defect bond extension, tuned: 0.3323 angstrom
32 atoms: dV by cell relaxation 19.973, by residual stress 20.544 angstrom^3
108 atoms: dV by cell relaxation 19.993, by residual stress 20.159 angstrom^3
256 atoms: dV by cell relaxation 20.000, by residual stress 20.069 angstrom^3
dV shift, last cell step: 0.007 angstrom^3
slope from relaxed enthalpies: -0.08313 eV/GPa
slope from formula: -0.08322 eV/GPa
uniaxial slope: -0.04156 eV/GPa
hydrostatic slope: -0.12469 eV/GPa
full change at 1 GPa: -0.08449 eV
nonlinear correction at 1 GPa: 1.64 %
remainder at 0.1 GPa: -1.287e-05 eV
remainder at 0.2 GPa: -5.180e-05 eV
flat defect Omega_xx: 5.186 angstrom^3
flat defect Omega_zz: -4.949 angstrom^3
flat defect slope, relaxed: -0.06473 eV/GPa
flat defect slope, tensor formula: -0.06473 eV/GPa
flat defect slope, isotropic formula: -0.02256 eV/GPa
```
